# Estimating pseudopotential cutoffs from Slater radii: 2p, 3p and 3d shells: a numerical check

```python
"""Plane-wave cutoff estimated from Slater-rule radii.

Result under test: for Slater orbitals of one valence shell, pseudized at the radius
r_m of their outermost maximum, the cutoff energy is
    E_cut = kappa^2 / r_m^2 = kappa^2 Z_eff^2 / n^4      (Rydberg units)
Z_eff : Slater effective charge,  n : principal quantum number (2 or 3)
kappa : pure number fixed by the shell's shape and the kinetic tolerance
E_cut : energy above which a given fraction of the kinetic energy remains
Slater radii are compared with self-consistent atoms (exchange-only local
density, spin-restricted, spherical, non-relativistic).
Lengths in bohr, energies in Ry, wave numbers in 1/bohr.
"""
import math
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn

RY_EV = constants.value("Rydberg constant times hc in eV")

# ---------- uniform grids and kinetic-energy spectrum ----------
dr, dk = 0.01, 0.04
r = np.arange(4001) * dr
k = np.arange(1001) * dk
bessel = {l: spherical_jn(l, np.outer(k, r)) for l in (1, 2)}


def kinetic_tail(u, l):
    """Kinetic energy above each k, and the total found in real space."""
    phi = math.sqrt(2 / math.pi) * (bessel[l] @ (u * r)) * dr
    f = k**4 * phi**2
    pieces = 0.5 * (f[1:] + f[:-1]) * dk
    tail = np.append(np.cumsum(pieces[::-1])[::-1], 0.0)
    du = np.gradient(u, dr)
    total = np.sum(du**2) * dr
    total += l * (l + 1) * np.sum((u[1:] / r[1:])**2) * dr
    return tail, total


def cutoff(tail, residual):
    """Energy q^2 at which the kinetic energy above q equals residual."""
    i = np.nonzero(tail > residual)[0][-1]
    assert i + 2 < len(k)
    a, b = math.log(tail[i]), math.log(tail[i + 1])
    return (k[i] + dk * (a - math.log(residual)) / (a - b))**2


# ---------- Slater orbitals and Troullier-Martins pseudization ----------
def slater_charge(Z, shell):
    if shell == "2p":
        return Z - 2 * 0.85 - (Z - 3) * 0.35
    if shell == "3p":
        return Z - 2 - 8 * 0.85 - (Z - 11) * 0.35
    return Z - 18 - (Z - 21) * 0.35


nodes, weights = np.polynomial.legendre.leggauss(60)


def pseudize(n, l, zeta, rc):
    """Norm-conserving nodeless orbital; also returns the Slater orbital."""
    amp = (2 * zeta)**(n + 0.5) / math.sqrt(math.factorial(2 * n))
    m = n - l - 1
    goal = np.array([math.log(amp) + m * math.log(rc) - zeta * rc,
                     m / rc - zeta, -m / rc**2, 2 * m / rc**3,
                     -6 * m / rc**4])

    def column(p):
        return np.array([math.perm(p, d) * rc**(p - d) if p >= d else 0.0
                         for d in range(5)])

    matrix = np.array([column(p) for p in (0, 6, 8, 10, 12)]).T
    x = 0.5 * rc * (nodes + 1)
    w = 0.5 * rc * weights
    inner_norm = np.sum(w * (amp * x**n * np.exp(-zeta * x))**2)

    def coefficients(c2):
        c4 = -c2**2 / (2 * l + 5)
        c = np.linalg.solve(matrix, goal - c2 * column(2) - c4 * column(4))
        return np.array([c[0], c2, c4, c[1], c[2], c[3], c[4]])

    def inside(y, c):
        return y**(l + 1) * np.exp(np.polyval(c[::-1], y**2))

    def mismatch(s):
        c = coefficients(s / rc**2)
        return math.log(np.sum(w * inside(x, c)**2) / inner_norm)

    scan = np.linspace(-8, 4, 121)
    val = [mismatch(s) for s in scan]
    roots = [brentq(mismatch, scan[i], scan[i + 1], xtol=1e-12)
             for i in range(120) if val[i] * val[i + 1] < 0]
    assert roots, "no norm-conserving solution"
    c = coefficients(min(roots, key=abs) / rc**2)
    full = amp * r**n * np.exp(-zeta * r)
    return np.where(r < rc, inside(np.minimum(r, rc), c), full), full


shells = {"2p": (2, 1, 5, "B C N O F".split()),
          "3p": (3, 1, 14, "Si P S Cl".split()),
          "3d": (3, 2, 21, "Sc Ti V Cr Mn Fe Co Ni Cu Zn".split())}
FRACTION, ABSOLUTE = 1e-3, 0.01
model = {}
print("Slater model, kinetic tolerance %.1f %%" % (100 * FRACTION))
print("atom shell  Z_eff   r_m (bohr)  E_cut (Ry)")
for shell, (n, l, Z0, names) in shells.items():
    kappas = []
    for Z, name in enumerate(names, Z0):
        charge = slater_charge(Z, shell)
        rm = n**2 / charge
        u, full = pseudize(n, l, charge / n, rm)
        assert abs(r[np.argmax(full)] - rm) <= dr
        assert abs(np.sum(u**2) * dr - 1) < 1e-4
        tail, total = kinetic_tail(u, l)
        assert abs(tail[0] / total - 1) < 2e-3
        e = cutoff(tail, FRACTION * tail[0])
        kappas.append(math.sqrt(e) * rm)
        model[name] = dict(charge=charge, rm=rm, e=e, kinetic=tail[0],
                           e_abs=cutoff(tail, ABSOLUTE),
                           e5=cutoff(tail, 0.05 * tail[0]))
        print("%-4s %-4s  %5.2f   %6.3f     %7.2f"
              % (name, shell, charge, rm, e))
    # the scaling law: one kappa for the whole shell
    assert max(kappas) / min(kappas) - 1 < 0.01
    print("kappa for %s: %.3f (pure number)" % (shell, np.mean(kappas)))

pairs = [("B", "F"), ("Si", "Cl"), ("Sc", "Zn")]
for a, b in pairs:
    A, B = model[a], model[b]
    law = (B["charge"] / A["charge"])**2
    grow = B["e"] / A["e"]
    grow_abs = B["e_abs"] / A["e_abs"]
    assert abs(grow / law - 1) < 0.02
    assert grow_abs > law
    print("%s->%s growth: Z_eff^2 %.2f, computed %.2f" % (a, b, law, grow))
    print("  at %.2f Ry left: %.2f -> %.2f Ry, factor %.2f"
          % (ABSOLUTE, A["e_abs"], B["e_abs"], grow_abs))
assert model["Cl"]["e"] < 0.5 * model["F"]["e"]
print("E_cut in eV: " + ", ".join("%s %.0f" % (s, model[s]["e"] * RY_EV)
                                  for pair in pairs for s in pair))

# ---------- self-consistent atoms on a logarithmic grid ----------
xg = np.linspace(math.log(1e-3), math.log(40.0), 800)
h = xg[1] - xg[0]
rg = np.exp(xg)


def radial_states(V, l, count):
    diag = np.full(len(rg), 2 / h**2)
    diag[0] -= math.exp(-h * (l + 0.5)) / h**2     # regular at the origin
    diag = (diag + (l + 0.5)**2) / rg**2 + V
    off = -1 / (h**2 * rg[1:] * rg[:-1])
    e, v = eigh_tridiagonal(diag, off, select="i",
                            select_range=(0, count - 1))
    return e, (v / np.sqrt(h * rg)[:, None]).T


def outer_maximum(u):
    a = np.abs(u)
    i = int(np.argmax(a))
    step = 0.5 * (a[i - 1] - a[i + 1]) / (a[i - 1] - 2 * a[i] + a[i + 1])
    return math.exp(xg[i] + step * h)


for l, energy, radius in ((1, -1 / 4, 4.0), (2, -1 / 9, 9.0)):
    e, u = radial_states(-2 / rg, l, 1)            # hydrogen 2p and 3d
    assert abs(e[0] - energy) < 1e-3
    assert abs(outer_maximum(u[0]) / radius - 1) < 5e-3


def cumulative(f):
    return np.append(0.0, np.cumsum(0.5 * (f[1:] + f[:-1]) * h))


def solve_atom(Z, occupations):
    V = -2 * (1 + (Z - 1) / (1 + rg * Z**(1 / 3))**2) / rg
    for _ in range(400):
        orbitals, rho = {}, np.zeros_like(rg)
        for l, occ in enumerate(occupations):
            _, us = radial_states(V, l, len(occ))
            for i, number in enumerate(occ):
                orbitals[(i + l + 1, l)] = (number, us[i])
                rho += number * us[i]**2
        charge = cumulative(rho * rg)
        outer = cumulative(rho)
        hartree = 2 * (charge / rg + outer[-1] - outer)
        density = rho / (4 * math.pi * rg**2)
        exchange = -2 * (3 * density / math.pi)**(1 / 3)
        new = -2 * Z / rg + hartree + exchange
        change = np.max(np.abs(rg * (new - V)))
        V = V + 0.3 * (new - V)
        if change < 1e-4:
            return orbitals
    raise AssertionError("atom did not converge")


atoms = {"B": (5, [[2, 2], [1]], (2, 1)),
         "F": (9, [[2, 2], [5]], (2, 1)),
         "Si": (14, [[2, 2, 2], [6, 2]], (3, 1)),
         "Cl": (17, [[2, 2, 2], [6, 5]], (3, 1)),
         "Sc": (21, [[2, 2, 2, 2], [6, 6], [1]], (3, 2)),
         "Zn": (30, [[2, 2, 2, 2], [6, 6], [10]], (3, 2))}
true_r, true_e5, core_inside = {}, {}, {}
print("Self-consistent atoms: r_m (bohr), Slater r_m / this r_m")
for name, (Z, occ, key) in atoms.items():
    orbitals = solve_atom(Z, occ)
    u = orbitals[key][1]
    true_r[name] = outer_maximum(u)
    print("%-3s %.3f  %.2f" % (name, true_r[name],
                              model[name]["rm"] / true_r[name]))
    on_grid = np.zeros_like(r)
    on_grid[1:] = CubicSpline(xg, u)(np.log(r[1:]))
    tail, total = kinetic_tail(on_grid, key[1])
    assert abs(tail[0] / total - 1) < 0.02
    true_e5[name] = cutoff(tail, 0.05 * tail[0])
    if key == (3, 2):
        core = sum(num * v**2 for q, (num, v) in orbitals.items()
                   if q not in ((3, 2), (4, 0)))
        core_inside[name] = np.interp(math.log(true_r[name]), xg,
                                      cumulative(core * rg))

for name in ("B", "F", "Si", "Cl"):
    assert abs(model[name]["rm"] / true_r[name] - 1) < 0.15
assert model["Sc"]["rm"] > 2 * true_r["Sc"]
assert model["Zn"]["rm"] > 1.4 * true_r["Zn"]
for a, b in pairs:
    print("%s->%s growth of 1/r_m^2, self-consistent: %.2f"
          % (a, b, (true_r[a] / true_r[b])**2))
slater_d = (model["Zn"]["charge"] / model["Sc"]["charge"])**2
assert 2 < (true_r["Sc"] / true_r["Zn"])**2 < 0.7 * slater_d
for name, value in core_inside.items():
    assert value < 16
    print("%s: core electrons inside 3d r_m: %.1f of 18" % (name, value))

# nodeless orbitals: growth measured without assuming a common shape
growth_p = true_e5["F"] / true_e5["B"]
growth_d = true_e5["Zn"] / true_e5["Sc"]
assert 3 < growth_p < 5 and 1.5 < growth_d < 0.7 * slater_d
print("All-electron 5 %% cutoff growth: B->F %.2f, Sc->Zn %.2f"
      % (growth_p, growth_d))

# the inner lobe of 3p is hard, and pseudization removes it
for name in ("F", "Cl"):
    print("%s 5 %% cutoff (Ry): self-consistent all-electron %.1f, pseudized Slater %.1f"
          % (name, true_e5[name], model[name]["e5"]))
assert true_e5["Cl"] > true_e5["F"]
assert model["Cl"]["e5"] < model["F"]["e5"]
assert true_e5["Cl"] / model["Cl"]["e5"] > 2 * true_e5["F"] / model["F"]["e5"]

print("PASS")
```

It prints:

```
Slater model, kinetic tolerance 0.1 %
atom shell  Z_eff   r_m (bohr)  E_cut (Ry)
B    2p     2.60    1.538       29.89
C    2p     3.25    1.231       46.70
N    2p     3.90    1.026       67.25
O    2p     4.55    0.879       91.54
F    2p     5.20    0.769      119.56
kappa for 2p: 8.411 (pure number)
Si   3p     4.15    2.169        6.92
P    3p     4.80    1.875        9.26
S    3p     5.45    1.651       11.94
Cl   3p     6.10    1.475       14.95
kappa for 3p: 5.706 (pure number)
Sc   3d     3.00    3.000       11.09
Ti   3d     3.65    2.466       16.42
V    3d     4.30    2.093       22.78
Cr   3d     4.95    1.818       30.19
Mn   3d     5.60    1.607       38.64
Fe   3d     6.25    1.440       48.13
Co   3d     6.90    1.304       58.66
Ni   3d     7.55    1.192       70.24
Cu   3d     8.20    1.098       82.85
Zn   3d     8.85    1.017       96.51
kappa for 3d: 9.991 (pure number)
B->F growth: Z_eff^2 4.00, computed 4.00
  at 0.01 Ry left: 21.02 -> 111.94 Ry, factor 5.32
Si->Cl growth: Z_eff^2 2.16, computed 2.16
  at 0.01 Ry left: 4.73 -> 11.74 Ry, factor 2.48
Sc->Zn growth: Z_eff^2 8.70, computed 8.70
  at 0.01 Ry left: 7.19 -> 94.51 Ry, factor 13.15
E_cut in eV: B 407, F 1627, Si 94, Cl 203, Sc 151, Zn 1313
Self-consistent atoms: r_m (bohr), Slater r_m / this r_m
B   1.578  0.97
F   0.704  1.09
Si  2.165  1.00
Cl  1.429  1.03
Sc  1.097  2.74
Zn  0.562  1.81
B->F growth of 1/r_m^2, self-consistent: 5.03
Si->Cl growth of 1/r_m^2, self-consistent: 2.30
Sc->Zn growth of 1/r_m^2, self-consistent: 3.80
Sc: core electrons inside 3d r_m: 14.0 of 18
Zn: core electrons inside 3d r_m: 12.5 of 18
All-electron 5 % cutoff growth: B->F 4.38, Sc->Zn 3.03
F 5 % cutoff (Ry): self-consistent all-electron 86.4, pseudized Slater 41.7
Cl 5 % cutoff (Ry): self-consistent all-electron 306.9, pseudized Slater 7.2
PASS
```
